**Acceptance cone for ballistic electrons entering a zone-centre valley**

The program tests $\sin^2\theta_c=(m^*/m_m)(E-\varphi)/(E+E_F)$, capped at 1. Here $\theta_c$ is the cone half-angle in the metal, $m^*$ and $m_m$ are the valley and metal masses, $E$ and $\varphi$ are the electron energy and barrier top above the Fermi level, and $E_F$ is the metal band depth. It asserts that the angle at which transmission through a graded interface vanishes agrees with this formula for three masses, and that a sufficiently heavy valley accepts an electron at 89°. Further assertions compare refraction with numerical group velocities, solid angle and flux share with direct counting, and the tip-current share with quadrature. For rough Al/GaAs values the output gives a half-angle of 1.86°, against 7.21° for a free-electron valley mass at the same energies. With a purely exponential tunnelling weight, the corresponding shares of tip current inside the cone are 2.0 % and 25.8 %; the exact transmission of a square barrier with the same gap and height would give about 1.8 % and 23 %. The output also sizes nonparabolicity, temperature, barrier shape, scattering and lattice-vector exchange, which the simple cone leaves out.

## Check in Python

```python
# BEEM acceptance cone at a planar metal-semiconductor interface.
# Result under test: sin^2(theta_c) = (m_s/m_m) (E - phi)/(E + EF), capped at 1.
# E: electron energy above the metal Fermi level; EF: metal band depth;
# phi: barrier top above the Fermi level; m_s: valley mass; m_m: metal mass.
# Here m_m = free mass. Energies in eV, lengths in nm, masses in free masses.
import cmath
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # hbar^2/(2 m0), eV nm^2
EF, phi, E, mass = 11.7, 0.8, 1.0, 0.067
film, gap, tip_barrier = 10.0, 0.6, 3.5
temperature = 300.0
K = E + EF
excess = E - phi
k_metal = np.sqrt(K / C)


def sin2_cone(m_s):
    return min(1.0, m_s * excess / K)


def transmission(sin_t, m_s, width, slices=200):
    """Scattering through a smoothly graded potential and mass profile."""
    kt2 = K / C * sin_t**2
    k_in = np.sqrt(K / C - kt2)
    q = cmath.sqrt(m_s * excess / C - kt2)
    psi, flux = 1.0 + 0j, 1j * q / m_s        # flux = psi'/mass
    h = width / slices
    for j in range(slices):
        x = 1 - (j + 0.5) / slices
        s = x * x * (3 - 2 * x)
        inv_mass = 1 + (1 / m_s - 1) * s
        pot = -EF + (phi + EF) * s
        q = cmath.sqrt((E - pot) / (C * inv_mass) - kt2)
        slope = flux / inv_mass
        co, si = cmath.cos(q * h), cmath.sin(q * h)
        psi, slope = psi * co - slope * si / q, slope * co + psi * q * si
        flux = inv_mass * slope
    incident = psi + flux / (1j * k_in)
    reflected = psi - flux / (1j * k_in)
    return 1 - abs(reflected / incident)**2


def scattering_edge(m_s):
    low, high = 0.0, 0.999
    for _ in range(45):
        mid = (low + high) / 2
        if transmission(mid, m_s, 0.5) > 1e-8:
            low = mid
        else:
            high = mid
    return (low + high) / 2


# Cone edge and mass scaling from the scattering solution
edges = {m: scattering_edge(m) for m in (mass, 0.3, 1.0)}
for m, edge in edges.items():
    assert abs(edge / np.sqrt(sin2_cone(m)) - 1) < 1e-6
assert abs(edges[mass] / edges[1.0] / np.sqrt(mass) - 1) < 1e-6
full_open_mass = K / excess
assert transmission(np.sin(np.radians(89)), 100.0, 0.5) > 1e-4
assert transmission(np.sin(np.radians(89)), 30.0, 0.5) < 1e-8

sin_c = np.sqrt(sin2_cone(mass))
theta = {m: np.arcsin(np.sqrt(sin2_cone(m))) for m in (mass, 1.0)}
k_c = np.sqrt(mass * excess / C)


# Refraction from numerical group velocities
def band(kt, kz):
    return phi + C * (kt**2 + kz**2) / mass


theta_in = np.radians(1.0)
kt_in = k_metal * np.sin(theta_in)
kz_out = brentq(lambda z: band(kt_in, z) - E, 0, 5)
dk = 1e-4
v_t = band(kt_in + dk, kz_out) - band(kt_in - dk, kz_out)
v_z = band(kt_in, kz_out + dk) - band(kt_in, kz_out - dk)
theta_out = np.arcsin(np.sin(theta_in) / sin_c)
assert abs(np.arctan2(v_t, v_z) - theta_out) < 1e-6

# Solid angle and isotropic flux share by counting directions
omega = {m: 2 * np.pi * (1 - np.cos(theta[m])) for m in theta}
n_mu = 2000000
mu = (np.arange(n_mu) + 0.5) / n_mu
for m in theta:
    allowed = phi + C * k_metal**2 * (1 - mu**2) / m <= E
    assert abs(2 * np.pi * allowed.mean() / omega[m] - 1) < 3e-3
    share = mu[allowed].sum() / mu.sum()
    assert abs(share / sin2_cone(m) - 1) < 3e-3

# Share of forward-peaked tip current inside the cone


def tip_exponent(x):
    return 2 * gap * np.sqrt((tip_barrier + x) / C)


def tip_share(m_s):
    q0, q1 = tip_exponent(0), tip_exponent(m_s * excess)
    return 1 - (1 + q1) / (1 + q0) * np.exp(q0 - q1)


def tip_weight(x):
    return np.exp(tip_exponent(0) - tip_exponent(x))


tip_total = quad(tip_weight, 0, K)[0]
for m in theta:
    direct = quad(tip_weight, 0, m * excess)[0] / tip_total
    assert abs(direct / tip_share(m) - 1) < 1e-4


# Sharp-interface transmission, written with normal velocities
def sharp(x):
    """x = (transverse wavevector / cone-edge wavevector)^2"""
    v_m = np.sqrt(K - mass * excess * x)
    v_s = np.sqrt(excess * (1 - x) / mass)
    return 4 * v_m * v_s / (v_m + v_s)**2


for x in (0.0, 0.25, 0.8):
    numeric = transmission(sin_c * np.sqrt(x), mass, 1e-4)
    assert abs(numeric - sharp(x)) < 1e-3
mean_sharp = quad(sharp, 0, 1)[0]
graded = transmission(0.0, mass, 0.5)
graded_shift = abs(transmission(0.0, mass, 0.5, 400) - graded)
assert graded_shift < 1e-3
assert abs(graded - sharp(0.0)) > 0.01

# Nonparabolic valley: two-band model with the same band-edge mass
band_gap = 1.42
coupling = np.sqrt(C * (1 / mass - 1) * band_gap)


def two_band(k):
    h = [[C * k * k, coupling * k], [coupling * k, C * k * k - band_gap]]
    return np.linalg.eigvalsh(h)[-1]


assert abs(two_band(0.01) / (C * 1e-4 / mass) - 1) < 1e-3
k_nonpar = brentq(lambda k: two_band(k) - excess, 0.01, 3)
theta_nonpar = np.arcsin(k_nonpar / k_metal)

# Thermal spread of tip electrons, equal weight per unit energy
kT = sc.k * temperature / sc.e


def thermal(x):
    return x / (phi + EF + x) / (1 + np.exp((x - excess) / kT))


hot = quad(thermal, 0, excess + 30 * kT, points=[excess], limit=200)[0]
cold = quad(lambda x: x / (phi + EF + x), 0, excess)[0]
thermal_ratio = hot / cold
assert abs(thermal_ratio - 1 - (np.pi * kT / excess)**2 / 3) < 2e-3
L_offset = 0.29
L_occupation = 1 / (1 + np.exp((L_offset - excess) / kT))

# Field at the interface, image lowering and tunnelling energy scale
doping_cm3, bending, eps_r = 1e16, 0.7, 12.9
eps = eps_r * sc.epsilon_0
field = np.sqrt(2 * sc.e * doping_cm3 * 1e6 * bending / eps)
lowering = np.sqrt(sc.e * field / (4 * np.pi * eps))
tunnel_scale = (C / mass * (field * 1e-9)**2)**(1 / 3)
angle_shift = np.sqrt(1 + tunnel_scale / excess) - 1

# Scattering in the film and at the interface
free_path = 10.0
unscattered = np.exp(-film / free_path)
rival = tip_share(mass) / (1 - tip_share(mass))

# Side cones opened by one interface lattice vector
cell = 0.5653 / np.sqrt(2)
G = 2 * np.pi / cell
assert G + k_c < k_metal < np.sqrt(2) * G - k_c
theta_side = np.arcsin(G / k_metal)
mu_s = 0.4 + 0.2 * (np.arange(1500) + 0.5) / 1500
az = -0.06 + 0.12 * (np.arange(1500) + 0.5) / 1500
kt = k_metal * np.sqrt(1 - mu_s**2)[:, None]
dist2 = (kt * np.cos(az) - G)**2 + (kt * np.sin(az))**2
inside = phi + C * dist2 / mass <= E
side_share = (inside * mu_s[:, None]).sum() * (0.2 * 0.12 / 1500**2) / np.pi
assert abs(side_share / sin2_cone(mass) - 1) < 5e-3
side_weight = tip_weight(C * G**2)

print(f"Metal band depth EF: {EF:.1f} eV (rough)")
print(f"Barrier phi: {phi:.1f} eV (rough)")
print(f"Electron energy E: {E:.1f} eV")
print(f"Excess E - phi: {excess:.2f} eV")
print(f"Metal kinetic energy E + EF: {K:.1f} eV")
print(f"Valley mass: {mass:.3f} m0 (rough)")
print(f"hbar^2/(2 m0): {C:.5f} eV nm^2")
print(f"Metal wavevector k: {k_metal:.2f} 1/nm")
print(f"Largest transverse wavevector k_c: {k_c:.3f} 1/nm")
print(f"Largest transverse energy in metal: {mass*excess:.4f} eV")
for m in theta:
    print(f"m*={m:.3f}: sin^2 theta_c = {sin2_cone(m):.6f}")
    print(f"m*={m:.3f}: theta_c = {np.degrees(theta[m]):.2f} deg")
    print(f"m*={m:.3f}: solid angle = {omega[m]:.5f} sr")
    print(f"m*={m:.3f}: spot radius = {film*np.tan(theta[m]):.3f} nm")
    print(f"m*={m:.3f}: tip share in cone = {100*tip_share(m):.2f} %")
print(f"Light cone half-angle: {theta[mass]:.4f} rad")
print(f"Edge from scattering: {np.degrees(np.arcsin(edges[mass])):.4f} deg")
print(f"Ratio of sines, light/free mass: {edges[mass]/edges[1.0]:.4f}")
print(f"Ratio of solid angles: {omega[mass]/omega[1.0]:.4f}")
print(f"Mass that opens the hemisphere: {full_open_mass:.1f} m0")
print(f"Incidence 1.00 deg refracts to: {np.degrees(theta_out):.1f} deg")
print(f"Film thickness: {film:.1f} nm")
print(f"Tip gap: {gap:.1f} nm; mean tip barrier: {tip_barrier:.1f} eV")
print(f"Sharp transmission at normal incidence: {sharp(0.0):.3f}")
print(f"Sharp transmission, flux mean over cone: {mean_sharp:.3f}")
print(f"Graded (0.5 nm) normal transmission: {graded:.3f}")
print(f"Its shift on doubling the slices: {graded_shift:.1e}")
print(f"Band gap in two-band model: {band_gap:.2f} eV (rough)")
print(f"Nonparabolic theta_c: {np.degrees(theta_nonpar):.2f} deg")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Thermal/cold collected flux: {thermal_ratio:.3f}")
print(f"L valley above zone-centre valley: {L_offset:.2f} eV (rough)")
print(f"Tip occupation at L edge: {100*L_occupation:.1f} %")
print(f"Doping: {doping_cm3:.0e} cm^-3; band bending: {bending:.1f} eV")
print(f"Relative permittivity: {eps_r:.1f} (rough)")
print(f"Interface field: {field*1e-8:.4f} MV/cm")
print(f"Image lowering: {lowering:.4f} eV")
print(f"Tunnelling energy scale: {tunnel_scale:.4f} eV")
print(f"Angular scale of tunnelling blur at cone edge: {100*angle_shift:.1f} %")
print(f"Mean free path in film: {free_path:.0f} nm (rough)")
print(f"Unscattered share after film: {100*unscattered:.0f} %")
print(f"Scattered entry that rivals cone: {100*rival:.1f} %")
print(f"Lateral length 1/k_c: {1/k_c:.2f} nm")
print(f"Interface lattice vector G: {G:.2f} 1/nm")
print(f"Side cone direction: {np.degrees(theta_side):.1f} deg")
print(f"Isotropic flux share, one side cone: {100*side_share:.3f} %")
print(f"Tip weight at side cone / normal: {side_weight:.1e}")
print("checks complete")
```

It prints:

```
Metal band depth EF: 11.7 eV (rough)
Barrier phi: 0.8 eV (rough)
Electron energy E: 1.0 eV
Excess E - phi: 0.20 eV
Metal kinetic energy E + EF: 12.7 eV
Valley mass: 0.067 m0 (rough)
hbar^2/(2 m0): 0.03810 eV nm^2
Metal wavevector k: 18.26 1/nm
Largest transverse wavevector k_c: 0.593 1/nm
Largest transverse energy in metal: 0.0134 eV
m*=0.067: sin^2 theta_c = 0.001055
m*=0.067: theta_c = 1.86 deg
m*=0.067: solid angle = 0.00332 sr
m*=0.067: spot radius = 0.325 nm
m*=0.067: tip share in cone = 2.00 %
m*=1.000: sin^2 theta_c = 0.015748
m*=1.000: theta_c = 7.21 deg
m*=1.000: solid angle = 0.04967 sr
m*=1.000: spot radius = 1.265 nm
m*=1.000: tip share in cone = 25.80 %
Light cone half-angle: 0.0325 rad
Edge from scattering: 1.8614 deg
Ratio of sines, light/free mass: 0.2588
Ratio of solid angles: 0.0668
Mass that opens the hemisphere: 63.5 m0
Incidence 1.00 deg refracts to: 32.5 deg
Film thickness: 10.0 nm
Tip gap: 0.6 nm; mean tip barrier: 3.5 eV
Sharp transmission at normal incidence: 0.880
Sharp transmission, flux mean over cone: 0.706
Graded (0.5 nm) normal transmission: 0.512
Its shift on doubling the slices: 1.3e-05
Band gap in two-band model: 1.42 eV (rough)
Nonparabolic theta_c: 1.97 deg
Temperature: 300 K; kT: 0.0259 eV
Thermal/cold collected flux: 1.054
L valley above zone-centre valley: 0.29 eV (rough)
Tip occupation at L edge: 3.0 %
Doping: 1e+16 cm^-3; band bending: 0.7 eV
Relative permittivity: 12.9 (rough)
Interface field: 0.0443 MV/cm
Image lowering: 0.0222 eV
Tunnelling energy scale: 0.0224 eV
Angular scale of tunnelling blur at cone edge: 5.4 %
Mean free path in film: 10 nm (rough)
Unscattered share after film: 37 %
Scattered entry that rivals cone: 2.0 %
Lateral length 1/k_c: 1.69 nm
Interface lattice vector G: 15.72 1/nm
Side cone direction: 59.4 deg
Isotropic flux share, one side cone: 0.106 %
Tip weight at side cone / normal: 2.5e-05
checks complete
```
